# Ga and As in high-purity Ge: concentrations from bound-to-free exciton ratios

## Problem

I have two p-type Ge crystals doped with Ga (acceptor) and As (donor). The reference has known concentrations; the sample does not. For each species I record $R=I_\mathrm{BE}/I_\mathrm{FE}$, the integrated photon rate of its bound-exciton (BE) line over that of the free-exciton (FE) line. The free-exciton density $n$ is also given.

| Given | Reference | Sample |
|---|---|---|
| Temperature (K) | 2.0 | 2.4 |
| $n$ (cm⁻³) | 10¹¹ | 2 × 10¹¹ |
| $R$ for Ga | 1.9 | 0.60 |
| $R$ for As | 0.28 | 0.050 |
| Ga concentration (cm⁻³) | 2 × 10¹² | wanted |
| As concentration (cm⁻³) | 10¹² | wanted |

Each sample ratio has an independent relative standard uncertainty of 5 %. I treat the other data as error-free.

The remaining parameters are assumed, so the answers belong to this model of the crystals:

| Assumed parameter | Ga | As |
|---|---|---|
| Exciton localisation energy $E_\mathrm{loc}$ (meV) | 1.6 | 1.2 |
| Degeneracy factor $\gamma$ | 3 | 16 |

For both species I also assume:

- capture coefficient $c$ = 10⁻⁷ cm³/s and total bound-exciton lifetime $\tau$ = 10⁻⁶ s, equal in both runs;
- density-of-states mass for exciton translation $M$ = 0.4 $m_e$;
- neutralising rate $k$ = 10⁶ s⁻¹ per ionised dopant, by capture of a photocarrier;
- ionising rate $r$ = 10³ s⁻¹ per neutral dopant without an exciton.

**Find** the Ga and As concentrations of the sample, its compensation ratio $K=N_\mathrm{As}/N_\mathrm{Ga}$, and its net acceptor concentration with uncertainty.

## Solution

### 1. Steady state of one species

My premises are a uniform, nondegenerate exciton gas, at most one exciton per centre, and binding at neutral dopants. I let every bound-exciton decay ionise its centre, which is the least favourable case for neutralisation.

Let $N_i$, $N_0$ and $b$ be the concentrations of ionised centres, neutral centres without an exciton, and centres holding one. With thermal release rate $e$,

$$c\,n\,N_0=\left(e+\frac1\tau\right)b,\qquad kN_i=rN_0+\frac b\tau,\qquad N_i+N_0+b=N .$$

The first equation gives the exciton occupancy of the non-ionised centres:

$$\theta=\frac{b}{N_0+b}=\frac{n}{S},\qquad S=\frac{1}{c\tau}+\frac ec+n .$$

I divide the second equation by $k(N_0+b)$ and use the total to get the non-ionised fraction:

$$\phi=\frac{N_0+b}{N}=\left[1+\frac{r(1-\theta)+\theta/\tau}{k}\right]^{-1}.$$

Hence $b=\phi\,\theta\,N$. The emission rates are $b/\tau_\mathrm{rad,BE}$ and $n/\tau_\mathrm{rad,FE}$, so

$$R=A\,\frac{\phi N}{S},\qquad A=\frac{\tau_\mathrm{rad,FE}}{\tau_\mathrm{rad,BE}} .$$

Any constant ratio of detection efficiencies goes into $A$. I assume that $A$ is the same in both runs for a given species.

For $n\to0$ and $r\ll k$, this becomes

$$R=\frac{\tau_\mathrm{rad,FE}}{\tau_\mathrm{rad,BE}}\,\frac{cN}{1/\tau+e},$$

which is linear in the total concentration $N$.

### 2. Release rate from detailed balance

I now take thermal equilibrium with recombination switched off. Energies are measured from the bottom of the free-exciton band, and $\mu$ is the exciton chemical potential. The degeneracies are $g_F$ for the free exciton, $g_0$ for the neutral centre and $g_B$ for the centre with its exciton. Then

$$n=g_FN_X\,e^{\mu/k_BT},\qquad \frac{b}{N_0}=\frac{g_B}{g_0}\,e^{(\mu+E_\mathrm{loc})/k_BT},\qquad N_X=\left(\frac{Mk_BT}{2\pi\hbar^2}\right)^{3/2}.$$

Capture and release balance, $c\,n\,N_0=e\,b$, so $\mu$ cancels:

$$n_1\equiv\frac ec=\gamma N_X\,e^{-E_\mathrm{loc}/k_BT},\qquad \gamma=\frac{g_Fg_0}{g_B}.$$

Thus $e/c$ varies as $T^{3/2}e^{-E_\mathrm{loc}/k_BT}$. I use this release coefficient in the illuminated steady state, with the gas and the centres at the lattice temperature.

### 3. Why compensation drops out

In the dark ground state, the As electrons fill Ga acceptors. A p-type crystal then has no neutral As and only $N_\mathrm{Ga}-N_\mathrm{As}$ neutral Ga. Under illumination, $\phi$ depends on the rates and not on that initial charge state. At fixed $k$, $r$ and $n$, the concentration of the other species does not enter $R$. When the ionising term is small compared with $k$, $\phi$ tends to 1 and $R$ counts all dopants of its species.

### 4. Numbers

The gas density scale $N_X$ is 1.73 × 10¹⁵ cm⁻³ in the reference run and 2.27 × 10¹⁵ cm⁻³ in the sample run. In both runs $n$ is below a thousandth of $N_X$, consistent with a nondegenerate gas. The capture term is $1/(c\tau)$ = 1.00 × 10¹³ cm⁻³.

| Species, run | $n_1$ (cm⁻³) | $S$ (cm⁻³) | $\theta$ | $\phi$ |
|---|---|---|---|---|
| Ga, reference | 4.82 × 10¹¹ | 1.06 × 10¹³ | 0.00945 | 0.990 |
| Ga, sample | 2.98 × 10¹² | 1.32 × 10¹³ | 0.0152 | 0.984 |
| As, reference | 2.62 × 10¹³ | 3.63 × 10¹³ | 0.00276 | 0.996 |
| As, sample | 1.10 × 10¹⁴ | 1.20 × 10¹⁴ | 0.00167 | 0.997 |

The largest occupancy is 1.52 %, so both runs are below saturation. The smallest $\phi$ is 0.984, so photoneutralisation is nearly complete in the model.

### 5. Concentrations

Dividing the sample ratio by the reference ratio removes $A$:

$$N_s=N_r\,\frac{R_s}{R_r}\,\frac{S_s}{S_r}\,\frac{\phi_r}{\phi_s}.$$

The subscripts $s$ and $r$ denote sample and reference. The last three factors are pure numbers, so $N_s$ carries the unit of $N_r$.

For Ga:

- $R_s/R_r$ = 0.316
- $S_s/S_r$ = 1.25
- $\phi_r/\phi_s$ = 1.006
- **$N_\mathrm{Ga}$ = 7.91 × 10¹¹ cm⁻³**

For As:

- $R_s/R_r$ = 0.179
- $S_s/S_r$ = 3.31
- $\phi_r/\phi_s$ = 0.9989
- **$N_\mathrm{As}$ = 5.90 × 10¹¹ cm⁻³**

The compensation ratio is **$K$ = 0.746**.

If I scaled the concentrations by $R_s/R_r$ alone, I would get $K$ = 0.283, less than half of this value. The warmer sample run releases excitons faster, and the $S$ ratio is larger for As than for Ga. At equal temperature and equal $n$, the factors $S$ and $\phi$ cancel, and $N_s/N_r=R_s/R_r$.

### 6. Net acceptor concentration

The difference is

$$N_\mathrm{net}=N_\mathrm{Ga}-N_\mathrm{As}.$$

Each concentration is proportional to its own sample ratio. With $\delta$ the relative uncertainty of a ratio, the independent errors combine as

$$\sigma_\mathrm{net}=\delta\sqrt{N_\mathrm{Ga}^2+N_\mathrm{As}^2}.$$

This gives **$N_\mathrm{net}$ = 2.01 × 10¹¹ cm⁻³** with $\sigma_\mathrm{net}$ = 4.93 × 10¹⁰ cm⁻³. The relative uncertainty is 24.6 %, more than four times that of a single ratio, because the two concentrations nearly cancel in the difference while their errors add in quadrature.